# Heat exchange and axial equilibration between a lined via and silicon: verification in Python

```python
"""
Result under test: the mean temperature difference theta = T_silicon - T_metal
between a metal via and the silicon around it obeys theta'' = theta/lam**2, with
  1/lam**2 = g*(1/K_m + 1/K_s),
  1/g = 1/(8 pi k_m) + ln(b/a)/(2 pi k_l) + S/(2 pi k_s).
a: metal radius, b: outer liner radius, R: adiabatic cell radius, L: via length
k_m, k_l, k_s: conductivities of metal, liner, silicon
K_m, K_s: conductivity times cross-section; S: silicon radial shape factor
Q: heat entering the silicon face at z=0 and leaving it at z=L; the metal and
liner ends are insulated. All calculations use SI units.
"""
import numpy as np
from scipy.optimize import brentq
from scipy.special import j0, j1, y0, y1
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve

um = 1e-6
a, t, R, L = 2.5*um, 0.25*um, 10*um, 50*um
b = a + t
k_m, k_l, k_s = 400.0, 1.0, 150.0
Q = 1e-3


def resistance_parts(kl):
    D = R**2 - b**2
    S = R**4*np.log(R/b)/D**2 - R**2/(2*D) - 0.25
    return np.array([1/(8*np.pi*k_m), np.log(b/a)/(2*np.pi*kl),
                     S/(2*np.pi*k_s)]), S


K_m = np.pi*a**2*k_m
K_s = np.pi*(R**2 - b**2)*k_s
K = K_m + K_s


def fin_length(kl):
    g = 1/resistance_parts(kl)[0].sum()
    return 1/np.sqrt(g*(1/K_m + 1/K_s))


def exact_length(kl, ks=k_s):
    """Slowest decaying axisymmetric mode of the Laplace problem in three layers."""
    def outer_slope(kappa):
        T, slope = j0(kappa*a), -kappa*j1(kappa*a)
        k_old = k_m
        for r_in, r_out, k_new in ((a, b, kl), (b, R, ks)):
            slope *= k_old/k_new
            x, y = kappa*r_in, kappa*r_out
            M = np.array([[j0(x), y0(x)], [-kappa*j1(x), -kappa*y1(x)]])
            A, B = np.linalg.solve(M, [T, slope])
            T = A*j0(y) + B*y0(y)
            slope = -kappa*(A*j1(y) + B*y1(y))
            k_old = k_new
        return slope
    grid = np.linspace(0.02, 6, 1200)/R
    values = np.array([outer_slope(x) for x in grid])
    first = np.where(values[:-1]*values[1:] < 0)[0][0]
    return 1/brentq(outer_slope, grid[first], grid[first+1], rtol=1e-12)


def radial_mesh(kl):
    """Finite volumes: region labels, areas, conductivities, radial matrix."""
    counts = (30, 10, 70)
    edges = np.concatenate([np.linspace(0, a, counts[0]+1),
                            np.linspace(a, b, counts[1]+1)[1:],
                            np.linspace(b, R, counts[2]+1)[1:]])
    region = np.repeat([0, 1, 2], counts)
    k = np.array([k_m, kl, k_s])[region]
    area = np.pi*np.diff(edges**2)
    centre = (edges[1:] + edges[:-1])/2
    face = edges[1:-1]
    c = 2*np.pi/(np.log(face/centre[:-1])/k[:-1]
                 + np.log(centre[1:]/face)/k[1:])
    diagonal = np.append(c, 0) + np.append(0, c)
    return region, area, k, diags([-c, diagonal, -c], [-1, 0, 1], format="csr")


# Radial exchange from a discrete heat balance, resistive and conductive liner
for kl in (k_l, k_s):
    region, area, k, radial = radial_mesh(kl)
    metal, silicon = region == 0, region == 2
    source = (silicon*area/area[silicon].sum()
              - metal*area/area[metal].sum())
    T = np.zeros(len(area))
    T[1:] = spsolve(radial[1:, 1:].tocsc(), source[1:])
    drop = (np.average(T[silicon], weights=area[silicon])
            - np.average(T[metal], weights=area[metal]))
    assert abs(drop/resistance_parts(kl)[0].sum() - 1) < 5e-3
    if kl == k_l:
        drop_example = drop

# Decay length against exact radial modes
liner_values = (0.1, 1.0, 10.0, 150.0)
fin_values = np.array([fin_length(x) for x in liner_values])
mode_values = np.array([exact_length(x) for x in liner_values])
errors = 1 - fin_values/mode_values
assert np.all(errors > 0) and np.all(np.diff(errors) > 0)
assert errors[0] < 1e-3 and errors[1] < 1e-2 and errors[3] > 0.05
lam_bath = a*np.sqrt(k_m*np.log(b/a)/(2*k_l))
lam_thin = np.sqrt(k_m*a*t/(2*k_l))
mode_bath = exact_length(k_l, ks=1e7)
# The bath formula omits the small radial resistance inside the metal
assert abs(lam_bath/mode_bath - 1) < 0.01

# Finite via: fin solution
lam = fin_length(k_l)
u = L/(2*lam)
depths = np.array([5, 10, 25])*um
Qm_fin = Q*K_m/K*(1 - np.cosh((L/2 - depths)/lam)/np.cosh(u))
theta_fin = Q*lam/K_s*np.tanh(u)
Rth_fin = L/K*(1 + K_m/K_s*np.tanh(u)/u)

# Finite via: full axisymmetric solution; the midplane is at T=0 by antisymmetry
region, area, k, radial = radial_mesh(k_l)
metal, silicon = region == 0, region == 2
nz = 200
dz = L/2/nz
main = np.full(nz, 2.0)
main[0], main[-1] = 1.0, 3.0
axial = diags([-np.ones(nz-1), main, -np.ones(nz-1)], [-1, 0, 1])/dz
matrix = kron(identity(nz)*dz, radial) + kron(axial, diags(k*area))
rhs = np.zeros((nz, len(area)))
rhs[0] = Q*silicon*area/area[silicon].sum()
field = spsolve(matrix.tocsc(), rhs.ravel()).reshape(nz, -1)
flow = np.vstack([(field[:-1] - field[1:])/dz, 2*field[-1]/dz])*k*area
Qm_full = np.array([flow[int(round(z/dz))-1, metal].sum() for z in depths])
Ts_end = (np.average(field[0, silicon], weights=area[silicon])
          + Q*dz/(2*K_s))
Tm_end = np.average(field[0, metal], weights=area[metal])
theta_full = Ts_end - Tm_end
Rth_full = 2*Ts_end/Q
assert abs(flow[-1].sum()/Q - 1) < 1e-7
assert np.max(abs(Qm_fin/Qm_full - 1)) < 0.02
assert abs(theta_fin/theta_full - 1) < 0.02
benefit_fin = 1 - np.tanh(u)/u
benefit_full = (L/K_s - Rth_full)/(L/K_s - L/K)
assert abs(benefit_fin/benefit_full - 1) < 0.02

parts, S = resistance_parts(k_l)
print(f"metal radius a = {a/um:.2f} um")
print(f"liner thickness t = {t/um:.2f} um")
print(f"outer liner radius b = {b/um:.2f} um")
print(f"cell radius R = {R/um:.1f} um")
print(f"via length L = {L/um:.1f} um")
print(f"conductivity metal = {k_m:.0f} W/(m K)")
print(f"conductivity liner = {k_l:.1f} W/(m K)")
print(f"conductivity silicon = {k_s:.0f} W/(m K)")
print(f"heat input Q = {Q*1e3:.2f} mW")
print(f"K_m = {K_m:.4e} W m/K")
print(f"K_s = {K_s:.4e} W m/K")
print(f"K = K_m + K_s = {K:.4e} W m/K")
print(f"liner/metal axial conductance = {np.pi*(b*b-a*a)*k_l/K_m:.3e}")
print(f"log ratio ln(b/a) = {np.log(b/a):.5f}")
print(f"silicon shape factor S = {S:.4f}")
for name, value in zip(("metal", "liner", "silicon"), parts):
    print(f"1/g part, {name} = {value:.4e} m K/W")
print(f"1/g formula = {parts.sum():.5e} m K/W")
print(f"1/g discrete balance = {drop_example:.5e} m K/W")
print(f"liner share of 1/g = {100*parts[1]/parts.sum():.2f} %")
print(f"exchange coefficient g = {1/parts.sum():.3f} W/(m K)")
print(f"fin length lambda = {lam/um:.3f} um")
print(f"silicon-bath length = {lam_bath/um:.3f} um")
print(f"silicon-bath exact mode = {mode_bath/um:.3f} um")
print(f"thin-liner bath length = {lam_thin/um:.3f} um")
for kl, f, e, err in zip(liner_values, fin_values, mode_values, errors):
    print(f"k_l={kl:g} W/(m K): fin {f/um:.4f} um, exact {e/um:.4f} um, "
          f"fin short by {100*err:.4f} %")
print(f"u = L/(2 lambda) = {u:.4f}")
print(f"tanh(u)/u = {np.tanh(u)/u:.4f}")
print(f"equilibrated metal share K_m/K = {100*K_m/K:.3f} %")
for z, f, e in zip(depths, Qm_fin, Qm_full):
    print(f"metal heat at z={z/um:.0f} um: fin {f*1e3:.5f} mW, "
          f"full {e*1e3:.5f} mW")
print(f"end difference theta(0), fin = {theta_fin:.4f} K")
print(f"end difference theta(0), full = {theta_full:.4f} K")
print(f"cell resistance, fin = {Rth_fin:.2f} K/W")
print(f"cell resistance, full = {Rth_full:.2f} K/W")
print(f"resistance without exchange L/K_s = {L/K_s:.2f} K/W")
print(f"resistance with perfect exchange L/K = {L/K:.2f} K/W")
print(f"resistance drop from exchange, share of perfect-exchange drop, fin = {100*benefit_fin:.2f} %")
print(f"resistance drop from exchange, share of perfect-exchange drop, full = {100*benefit_full:.2f} %")
print("no test failed")
```

It prints:

```
metal radius a = 2.50 um
liner thickness t = 0.25 um
outer liner radius b = 2.75 um
cell radius R = 10.0 um
via length L = 50.0 um
conductivity metal = 400 W/(m K)
conductivity liner = 1.0 W/(m K)
conductivity silicon = 150 W/(m K)
heat input Q = 1.00 mW
K_m = 7.8540e-09 W m/K
K_s = 4.3560e-08 W m/K
K = K_m + K_s = 5.1414e-08 W m/K
liner/metal axial conductance = 5.250e-04
log ratio ln(b/a) = 0.09531
silicon shape factor S = 0.7200
1/g part, metal = 9.9472e-05 m K/W
1/g part, liner = 1.5169e-02 m K/W
1/g part, silicon = 7.6390e-04 m K/W
1/g formula = 1.60325e-02 m K/W
1/g discrete balance = 1.60327e-02 m K/W
liner share of 1/g = 94.61 %
exchange coefficient g = 62.373 W/(m K)
fin length lambda = 10.329 um
silicon-bath length = 10.915 um
silicon-bath exact mode = 10.952 um
thin-liner bath length = 11.180 um
k_l=0.1 W/(m K): fin 31.8611 um, exact 31.8615 um, fin short by 0.0013 %
k_l=1 W/(m K): fin 10.3288 um, exact 10.3365 um, fin short by 0.0744 %
k_l=10 W/(m K): fin 3.9798 um, exact 4.1297 um, fin short by 3.6291 %
k_l=150 W/(m K): fin 2.5334 um, exact 3.1225 um, fin short by 18.8675 %
u = L/(2 lambda) = 2.4204
tanh(u)/u = 0.4067
equilibrated metal share K_m/K = 15.276 %
metal heat at z=5 um: fin 0.05741 mW, full 0.05748 mW
metal heat at z=10 um: fin 0.09205 mW, full 0.09207 mW
metal heat at z=25 um: fin 0.12582 mW, full 0.12579 mW
end difference theta(0), fin = 0.2334 K
end difference theta(0), full = 0.2333 K
cell resistance, fin = 1043.80 K/W
cell resistance, full = 1043.71 K/W
resistance without exchange L/K_s = 1147.84 K/W
resistance with perfect exchange L/K = 972.50 K/W
resistance drop from exchange, share of perfect-exchange drop, fin = 59.33 %
resistance drop from exchange, share of perfect-exchange drop, full = 59.38 %
no test failed
```
